# The Kissinger equation and its dependence on reaction order

A wafer is heated at a constant rate, a film on it reacts, and the reaction rate passes through a maximum. The Kissinger equation links the temperature of that maximum to the ramp rate, the activation energy and the pre-exponential factor. This tutorial derives the equation, finds how the reaction order enters it, and applies it to a model oxide film that loses hydroxyl groups as water.

## 1. Premises and conventions

Let $\alpha$ be the reacted fraction, running from 0 to 1. The premises are:

1. The rate is a product of a temperature factor and a conversion factor,
$$\frac{d\alpha}{dt}=A\,e^{-E/RT}f(\alpha),$$
with constants $A>0$ and $E>0$. The reverse reaction is left out.
2. The film has one uniform temperature $T$, which rises at the constant rate $b=dT/dt>0$.
3. The conversion factor is of order $n$: $f(\alpha)=(1-\alpha)^n$ with $n>0$.
4. The ramp is idealised as starting at $T=0$ with $\alpha=0$. Section 3 shows what a start at a finite temperature changes.

$E$ is a molar energy and $R$ the gas constant. The subscript $p$ marks the maximum of $d\alpha/dt$. A logarithm of a quantity with a unit means the logarithm of its numerical value, with K and s as units throughout.

The factor $A$ has the unit 1/s for every order. If the concentration $c$ of reacting groups obeys $-dc/dt=k_0e^{-E/RT}c^n$ and starts at $c_0$, then inserting $c=c_0(1-\alpha)$ gives
$$A=k_0c_0^{\,n-1}.$$
For $n\neq1$, runs that are to share one value of $A$ must therefore start from the same $c_0$.

Two dimensionless quantities shorten the algebra:
$$x=\frac{E}{RT},\qquad K=\frac{AE}{bR}.$$

## 2. The condition at the rate peak

Differentiate the rate with respect to time. The temperature factor contributes $Eb/(RT^2)$ to the logarithmic derivative, and the conversion factor contributes $(f'/f)\,d\alpha/dt=A e^{-x}f'$. Hence
$$\frac{d^2\alpha}{dt^2}=\frac{d\alpha}{dt}\left[\frac{Eb}{RT^2}+A\,e^{-x}f'(\alpha)\right].$$

At the maximum the rate is positive, so the bracket vanishes. With
$$F=-f'(\alpha_p)$$
this reads
$$\frac{Eb}{RT_p^2}=A\,F\,e^{-x_p}.$$

Multiply by $R/E$ and take logarithms:
$$\boxed{\;\ln\frac{b}{T_p^2}=\ln\frac{ARF}{E}-\frac{E}{RT_p}\;}$$

This is the Kissinger equation. Its derivation used premises 1 and 2 and a differentiable $f$. If $F$ is the same at all ramp rates, a plot of $\ln(b/T_p^2)$ against $1/T_p$ is a straight line of slope $-E/R$. The next task is to find $F$ for order $n$.

The peak condition also has a dimensionless form. Multiplying it by $E/(Rb)$ and using $E^2/(R^2T_p^2)=x_p^2$ gives
$$x_p^2=K\,F\,e^{-x_p},\qquad\text{or}\qquad K=\frac{x_p^2e^{x_p}}{F}.$$

## 3. The conversion reached at a given temperature

Since $dt=dT/b$, the rate law separates:
$$g(\alpha)\equiv\int_0^\alpha\frac{da}{f(a)}=\frac{A}{b}\int_0^T e^{-E/RT'}\,dT'.$$

On the right, substitute $u=E/(RT')$, so that $dT'=-E\,du/(Ru^2)$. The limits 0 and $T$ become $\infty$ and $x$, and
$$g(\alpha)=K\,p(x),\qquad p(x)=\int_x^\infty\frac{e^{-u}}{u^2}\,du.$$

Integration by parts expresses $p$ through the exponential integral $E_1(x)=\int_x^\infty e^{-u}u^{-1}du$:
$$p(x)=\frac{e^{-x}}{x}-E_1(x).$$

On the left, order $n$ gives
$$g(\alpha)=\frac{(1-\alpha)^{1-n}-1}{n-1}\quad(n\neq1),\qquad g(\alpha)=-\ln(1-\alpha)\quad(n=1).$$

For $n\neq1$ it follows that $(1-\alpha)^{1-n}=1+(n-1)g$, and therefore
$$-f'(\alpha)=n(1-\alpha)^{n-1}=\frac{n}{1+(n-1)g}.$$
For $n=1$ both sides equal 1, so this formula holds for every $n>0$. For $n<1$ it applies until the reaction is complete, which happens at $g=1/(1-n)$.

If the ramp starts at a finite temperature $T_0$ with $\alpha=0$, the integral starts there and $p(x)$ is replaced by $p(x)-p(x_0)$, where $x_0=E/(RT_0)$. The relative change of $p$ is $p(x_0)/p(x)$, which the illustration evaluates.

## 4. The factor $F$ for order $n$

Define
$$h(x)=x^2e^x\,p(x).$$

At the peak, insert $K=x_p^2e^{x_p}/F$ into $g=Kp$:
$$g(\alpha_p)=\frac{x_p^2e^{x_p}p(x_p)}{F}=\frac{h(x_p)}{F}.$$

Put this into the formula for $-f'$:
$$F=\frac{n}{1+(n-1)h/F}.$$

Multiplying by the denominator gives $F+(n-1)h=n$, and so
$$\boxed{\;F=n-(n-1)\,h(x_p)\;}$$

The conversion at the peak follows from $F=n(1-\alpha_p)^{n-1}$:
$$\alpha_p=1-\left(\frac{F}{n}\right)^{1/(n-1)}\quad(n\neq1).$$

For first order, $F=1$ and $g(\alpha_p)=-\ln(1-\alpha_p)=h$, so
$$\alpha_p=1-e^{-h(x_p)}\quad(n=1).$$

The two expressions join continuously. With $F/n=1-(n-1)h/n$, the quotient $\ln(F/n)/(n-1)$ tends to $-h$ as $n\to1$.

## 5. Size of $h$ and the limit of large $x$

Substitute $u=x+s$ in $p(x)$. The factor $e^x$ cancels, and
$$h(x)=\int_0^\infty\frac{e^{-s}}{(1+s/x)^2}\,ds.$$

The integrand lies between 0 and $e^{-s}$, so $0<h<1$. To bound $h$ more closely, use for $z>0$
$$1-2z<\frac1{(1+z)^2}<1-2z+3z^2.$$
Multiplication by $(1+z)^2$ proves both parts: the left side becomes $1-3z^2-2z^3$, which is below 1, and the right side becomes $1+4z^3+3z^4$, which is above 1.

Set $z=s/x$ and integrate with $\int_0^\infty s\,e^{-s}ds=1$ and $\int_0^\infty s^2e^{-s}ds=2$:
$$1-\frac2x<h(x)<1-\frac2x+\frac6{x^2}.$$

Since $F=1+(n-1)(1-h)$, this yields
$$F=1+\frac{2(n-1)}{x_p}+\delta,\qquad |\delta|\le\frac{6|n-1|}{x_p^2}.$$

As $x_p\to\infty$, $F$ tends to 1 for each fixed order. The conversion at the peak keeps its dependence on order in this limit:

- For $n=1$, $h\to1$ gives $\alpha_p\to1-1/e$, which is 0.632.
- For $n\neq1$, $F\to1$ gives $\alpha_p\to1-n^{-1/(n-1)}$, which is 1/2 for second order.

## 6. There is one peak, and it is a maximum

The vanishing bracket of Section 2 could in principle belong to a minimum, or occur more than once. To exclude this, insert $-f'=n/(1+(n-1)Kp)$ into the bracket. The rate rises with temperature when
$$x^2>K e^{-x}\frac{n}{1+(n-1)Kp(x)}.$$

Multiply by $e^x$ and by the denominator, which is positive while the reaction runs. Since $x^2e^xp=h$, the condition becomes
$$x^2e^x>K\left[n-(n-1)h(x)\right].$$

Write $F(x)=n-(n-1)h(x)$. Because $0<h<1$, $F(x)$ lies between 1 and $n$ and is positive. The rate therefore rises when
$$M(x)>K,\qquad M(x)=\frac{x^2e^x}{F(x)}.$$

From $p'=-e^{-x}/x^2$ the product rule gives
$$h'=\left(1+\frac2x\right)h-1.$$

With $F'=-(n-1)h'$, the derivative of $M$ is
$$M'=\frac{x^2e^x}{F^2}\left[\left(1+\frac2x\right)F+(n-1)h'\right]=\frac{x^2e^x}{F^2}\left(1+\frac{2n}{x}\right)>0.$$
The terms in $h$ cancel in the bracket, leaving $n(1+2/x)-(n-1)$.

So $M$ increases with $x$. It runs from 0 to $\infty$, because $F$ stays between two positive bounds. During heating $x$ falls, and $M$ crosses the value $K$ once, from above. The rate rises before the crossing and falls after it. At the crossing $1+(n-1)Kp=n/F>0$, so for $n<1$ the peak comes before completion.

The peak temperature is thus found by solving
$$x_p+2\ln x_p-\ln F(x_p)=\ln K,\qquad T_p=\frac{E}{Rx_p}.$$

For equal $A$, $E$ and $b$, an order $n>1$ has $F>1$. Then $x_p^2e^{x_p}=KF$ exceeds its first-order value $K$, so $x_p$ is larger and the peak lies at a lower temperature.

## 7. What the order does to the slope

For first order $F=1$, and the Kissinger plot is a straight line. For other orders $F$ changes with $x_p$ and hence with the ramp rate. Let $y=\ln(b/T_p^2)$, so that
$$y=\ln\frac{AR}{E}+\ln F(x_p)-x_p.$$

Define the apparent activation energy as $E_{app}=-R\,dy/d(1/T_p)$. Since $x_p=E/(RT_p)$,
$$\frac{E_{app}}{E}=1-\frac{F'}{F}=1+\frac{(n-1)h'}{F}=\frac{1+2(n-1)h/x_p}{F}.$$

Differentiating the integral for $h$ gives
$$h'=\frac{2}{x^2}\int_0^\infty\frac{s\,e^{-s}}{(1+s/x)^3}\,ds,\qquad 0<h'<\frac2{x^2}.$$

For $n>1$, where $F>1$, the result is
$$0<\frac{E_{app}}{E}-1<\frac{2(n-1)}{x_p^2}.$$

The order thus shifts $F$ in first order of $1/x_p$, but the slope in second order. For two ramps, the mean value theorem makes the slope between the points equal to the local slope at some intermediate $x$. The bound then holds with the smaller of the two $x_p$.

## 8. Illustration: dehydroxylation of a model oxide film

Consider a model deposited oxide film on a wafer. Pairs of hydroxyl groups react, leave a bridging oxygen and release water. The model takes this step as second order, $n=2$, with an assumed activation energy of 200 kJ/mol and an assumed factor $A$ of 10¹² 1/s. Two ramps, at 0.1 K/s and 1 K/s, start at 300 K from the same hydroxyl content.

**Peak positions.** For the slower ramp, $K=AE/(bR)$ is 2.41 × 10¹⁷. Solving the equation at the end of Section 6 with $F=2-h$ gives $x_p$ = 33.08. The same procedure serves the faster ramp, and $F=1$ gives the first-order peaks for comparison.

| Quantity | Slower ramp | Faster ramp |
|---|---|---|
| $x_p$, second order | 33.08 | 30.91 |
| $F$, second order | 1.056 | 1.059 |
| $T_p$ in K, second order | 727.2 | 778.1 |
| $T_p$ in K, first order | 728.3 | 779.5 |
| $\alpha_p$, second order | 0.472 | 0.470 |
| $\alpha_p$, first order | 0.611 | 0.610 |

At the slower ramp the second-order peak lies 1.1 K below the first-order one. The finite starting temperature changes $p(x_p)$ there by a fraction of 6 × 10⁻²², so the idealised start does not alter the printed digits.

**Activation energy from the two peaks.** The slope between the two second-order points gives
$$E_{app}=R\,\frac{\ln\left[(b_2/T_{p,2}^2)/(b_1/T_{p,1}^2)\right]}{1/T_{p,1}-1/T_{p,2}},$$
which is 200.31 kJ/mol. Its relative excess over the assumed $E$ is 0.0016, below the bound $2/x_p^2$ of 0.0021 for the faster ramp.

**Pre-exponential factor.** Solving the Kissinger equation for $A$ at the slower ramp gives
$$A_{est}=\frac{E_{app}\,b_1}{R\,F\,T_{p,1}^2}\,e^{E_{app}/RT_{p,1}}.$$
With $F=1$, as for first order, the estimate is 1.11 × 10¹² 1/s. With $F=2-h$, evaluated at $x=E_{app}/(RT_{p,1})$, it is 1.05 × 10¹² 1/s, which is closer to the assumed value. The remaining excess stems from the slope: with $\varepsilon=E_{app}/E$, the exponential alone contributes the factor $e^{x_p(\varepsilon-1)}$, which is 1.053.

In this model the two peak temperatures return the activation energy without knowledge of the order, to within the derived bound. The order enters the estimate of $A$ through $F=n-(n-1)h$.